# Why a minimum energy path depends on the metric: a numerical check

```python
"""Result under test: a minimum energy path is steepest descent in a metric G,
    dr/dtau = -G^(-1) grad V,
so it depends on G, while stationary points, their energies and their index
(number of negative Hessian eigenvalues) do not.
Surface A: V = D((x/L)^2-1)^2 + (K/2)(y-C x)^2, coordinates x, y of two atoms.
Surface B: V = D(s^2-1)^2 + (Q/2)(1-2s)d^2 + (R/4)d^4,
           s=(u+v)/sqrt2, d=(u-v)/sqrt2, coordinates u, v of two atoms.
Units: eV, angstrom (A), atomic mass unit (u). Mass metric: G = diag(m1, m2).
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq, fsolve, minimize_scalar

D, L, K, C = 0.5, 1.0, 3.0, 1.0
Q, R = 1.0, 2.0
ROOT2 = np.sqrt(2.0)


def energy_a(r):
    x, y = r
    return D * ((x / L)**2 - 1)**2 + 0.5 * K * (y - C * x)**2


def gradient_a(r):
    x, y = r
    pull = K * (y - C * x)
    return np.array([4 * D * x * ((x / L)**2 - 1) / L**2 - C * pull, pull])


def energy_b(r):
    s, d = (r[0] + r[1]) / ROOT2, (r[0] - r[1]) / ROOT2
    return D * (s**2 - 1)**2 + 0.5 * Q * (1 - 2 * s) * d**2 + 0.25 * R * d**4


def gradient_b(r):
    s, d = (r[0] + r[1]) / ROOT2, (r[0] - r[1]) / ROOT2
    gs = 4 * D * s * (s**2 - 1) - Q * d**2
    gd = Q * (1 - 2 * s) * d + R * d**3
    return np.array([gs + gd, gs - gd]) / ROOT2


def numerical_gradient(f, r, h=1e-4):
    r = np.asarray(r, float)
    return np.array([(f(r + h * e) - f(r - h * e)) / (2 * h) for e in np.eye(2)])


def numerical_hessian(f, r, h=1e-3):
    r, e = np.asarray(r, float), h * np.eye(2)
    return np.array([[(f(r + a + b) - f(r + a - b) - f(r - a + b)
                       + f(r - a - b)) / (4 * h * h) for b in e] for a in e])


def index(hessian):
    return int(np.sum(np.linalg.eigvalsh(hessian) < 0))


def descend(grad, inverse_metric, start, duration):
    return solve_ivp(lambda t, r: -inverse_metric(r) @ grad(r), (0, duration),
                     start, method="LSODA", rtol=1e-9, atol=1e-11,
                     dense_output=True)


def unstable_mode(hessian, metric):
    values, vectors = eigh(hessian, metric)
    v = vectors[:, 0] / np.linalg.norm(vectors[:, 0])
    return values, v * np.sign(v.sum())


def point_at(path, x):
    """First point of a computed path whose first coordinate equals x."""
    i = int(np.argmax(path.y[0] > x))
    assert i > 0
    t = brentq(lambda t: path.sol(t)[0] - x, path.t[i - 1], path.t[i], xtol=1e-13)
    return path.sol(t)


def steepest_by_scan(g, metric):
    """Search all directions for the largest fall of V per metric length."""
    def rate(angle):
        v = np.array([np.cos(angle), np.sin(angle)])
        return g @ v / np.sqrt(v @ metric @ v)
    grid = np.linspace(0, 2 * np.pi, 1441)
    best = grid[np.argmin([rate(a) for a in grid])]
    a = minimize_scalar(rate, bounds=(best - 0.01, best + 0.01),
                        method="bounded", options={"xatol": 1e-11}).x
    return np.array([np.cos(a), np.sin(a)])


# Gradients against finite differences
for f, g in ((energy_a, gradient_a), (energy_b, gradient_b)):
    for r in ([0.3, -0.4], [0.9, 0.2]):
        assert np.allclose(numerical_gradient(f, r), g(r), atol=1e-6)

saddle, minimum = np.zeros(2), np.array([L, C * L])
H_saddle = numerical_hessian(energy_a, saddle)
H_min = numerical_hessian(energy_a, minimum)
print(f"A: D={D} eV, L={L} A, K={K} eV/A^2, C={C}")
print(f"A: Hessian at saddle xx,xy,yy = {H_saddle[0,0]:.3f}, "
      f"{H_saddle[0,1]:.3f}, {H_saddle[1,1]:.3f} eV/A^2")
print(f"A: Hessian at minimum xx,xy,yy = {H_min[0,0]:.3f}, "
      f"{H_min[0,1]:.3f}, {H_min[1,1]:.3f} eV/A^2")

# Definition of steepest descent, by scanning directions
probe = np.array([0.5, 0.3])
g_probe = gradient_a(probe)
print(f"A: gradient at (0.5, 0.3) A = {g_probe[0]:.4f}, {g_probe[1]:.4f} eV/A")
for m in ((1.0, 1.0), (1.0, 10.0)):
    found = steepest_by_scan(g_probe, np.diag(m))
    derived = -g_probe / np.array(m)
    derived /= np.linalg.norm(derived)
    assert np.allclose(found, derived, atol=1e-5)
    print(f"  masses {m} u: steepest slope dy/dx = {found[1]/found[0]:.4f}")

# Stationary points searched for in mass-weighted coordinates
root_m = np.sqrt(np.array([1.0, 10.0]))
weighted_energy = lambda q: energy_a(q / root_m)
stationary = []
for guess, target in (([0.1, 0.1], saddle), ([0.9, 0.9], minimum)):
    q = fsolve(lambda q: numerical_gradient(weighted_energy, q),
               np.array(guess) * root_m)
    assert np.allclose(q / root_m, target, atol=1e-6)
    stationary.append(weighted_energy(q))
barrier = stationary[0] - stationary[1]
assert abs(barrier - (energy_a(saddle) - energy_a(minimum))) < 1e-8
print(f"A: barrier found in mass-weighted coordinates = {barrier:.4f} eV")

# Index under many positive definite metrics
rng = np.random.default_rng(4)
for _ in range(200):
    B = rng.normal(size=(2, 2))
    G = B @ B.T + 0.05 * np.eye(2)
    assert np.sum(eigh(H_saddle, G, eigvals_only=True) < 0) == 1
    assert np.sum(eigh(H_min, G, eigvals_only=True) < 0) == 0

# Paths for several mass pairs
lower_curve = lambda x: C * x - 4 * D * x * (1 - (x / L)**2) / (K * C * L**2)
half_height = {}
for m in ((1., 1.), (1., 10.), (10., 1.), (1., 1000.), (1000., 1.)):
    G, inverse = np.diag(m), np.diag(1 / np.array(m))
    at_saddle, v = unstable_mode(H_saddle, G)
    at_min, soft = unstable_mode(H_min, G)
    w = np.sqrt(np.array(m))
    for point, values in ((saddle, at_saddle), (minimum, at_min)):
        direct = numerical_hessian(lambda q: energy_a(q / w), point * w)
        assert np.allclose(np.linalg.eigvalsh(direct), values, atol=1e-4)
    duration = 15 / abs(at_saddle[0]) + 20 / at_min[0]
    path = descend(gradient_a, lambda r: inverse, 1e-5 * v, duration)
    assert path.success and np.allclose(path.y[:, -1], minimum, atol=1e-5)
    for x in np.linspace(0.1, 0.9, 9):
        assert lower_curve(x) < point_at(path, x)[1] < C * x
    if max(m) <= 10:
        # A start off the mode must still leave along it
        off = descend(gradient_a, lambda r: inverse, [1e-7, 0.0],
                      25 / abs(at_saddle[0]))
        assert abs(point_at(off, 1e-3)[1] / 1e-3 - v[1] / v[0]) < 1e-3
        near = point_at(path, L - 1e-3)
        assert abs((minimum[1] - near[1]) / 1e-3 - soft[1] / soft[0]) < 2e-2
    mid = point_at(path, 0.5 * L)
    half_height[m] = mid[1]
    print(f"A: masses {m[0]:.0f}, {m[1]:.0f} u: path at x=0.5 A has "
          f"y={mid[1]:.4f} A, V={energy_a(mid):.4f} eV")
    print(f"  slope at saddle {v[1]/v[0]:.4f}, at minimum {soft[1]/soft[0]:.4f}")
    if max(m) <= 10:
        print(f"  curvatures, saddle: {at_saddle[0]:.4f}, {at_saddle[1]:.4f};"
              f" minimum: {at_min[0]:.4f}, {at_min[1]:.4f} eV/(A^2 u)")
unit = half_height[(1., 1.)]
assert unit - half_height[(1., 10.)] > 0.05
assert half_height[(10., 1.)] - unit > 0.05
assert abs(half_height[(1., 1000.)] - lower_curve(0.5 * L)) < 2e-3
assert abs(half_height[(1000., 1.)] - C * 0.5 * L) < 2e-3
print(f"A: limits of y at x=0.5 A: light x {lower_curve(0.5*L):.4f} A, "
      f"light y {C*0.5*L:.4f} A")


def string_height(m, images=61, step=0.05, sweeps=2000):
    """Relax a chain of images in mass-weighted coordinates; y at x=L/2."""
    w = np.sqrt(np.array(m))
    fractions = np.linspace(0, 1, images)
    q = np.outer(2 * fractions - 1, minimum * w)
    for _ in range(sweeps):
        q[1:-1] -= step * gradient_a((q[1:-1] / w).T).T / w
        length = np.r_[0, np.cumsum(np.linalg.norm(np.diff(q, axis=0), axis=1))]
        curve = CubicSpline(length / length[-1], q)
        q = curve(fractions)
    f = brentq(lambda f: curve(f)[0] / w[0] - 0.5 * L, 0.5, 1.0)
    return curve(f)[1] / w[1]


for m in ((1., 1.), (1., 10.)):
    y_string = string_height(m)
    assert abs(y_string - half_height[m]) < 2e-3
    print(f"A: string method, masses {m[0]:.0f}, {m[1]:.0f} u: "
          f"y={y_string:.4f} A at x=0.5 A")

# A position-dependent scalar factor only changes the speed
_, v_unit = unstable_mode(H_saddle, np.eye(2))
scaled = descend(gradient_a, lambda r: np.eye(2) / (1 + r[0]**2 + 3 * r[1]**2),
                 1e-5 * v_unit, 40)
assert abs(point_at(scaled, 0.5 * L)[1] - unit) < 1e-6
print(f"A: unit metric times scalar: y={point_at(scaled, 0.5*L)[1]:.4f} A")

# A constant non-diagonal metric whose path is the straight line y = C x
A_line = np.array([[1.0, C], [C, C**2 + 1.0]])
_, v_line = unstable_mode(H_saddle, np.linalg.inv(A_line))
line = descend(gradient_a, lambda r: A_line, 1e-5 * v_line, 40)
deviation = np.max(np.abs(line.y[1] - C * line.y[0]))
assert deviation < 1e-6 and np.allclose(line.y[:, -1], minimum, atol=1e-5)
print(f"A: inverse metric {A_line.tolist()}: y={point_at(line, 0.5*L)[1]:.4f} A")

# A chosen descending curve y = x + 0.3 x (1-x^2) is steepest in some metric
for x in (0.2, 0.5, 0.8):
    g = gradient_a([x, x + 0.3 * x * (1 - x**2)])
    tangent = np.array([1.0, 1 + 0.3 * (1 - 3 * x**2)])
    assert g @ tangent < 0
    normal = np.array([-g[1], g[0]])
    A = np.outer(tangent, tangent) / (-(g @ tangent)) + np.outer(normal, normal)
    assert np.all(np.linalg.eigvalsh(A) > 0)
    found = steepest_by_scan(g, np.linalg.inv(A))
    assert np.allclose(found, tangent / np.linalg.norm(tangent), atol=1e-5)
    if x == 0.5:
        print(f"A: chosen curve at x=0.5 A: y={x+0.3*x*(1-x**2):.4f} A, "
              f"slope {tangent[1]:.4f}, scan {found[1]/found[0]:.4f}")

# Curvilinear coordinates: q1 = x, q2 = y - x^2 / (1 A)
to_cartesian = lambda q: np.array([q[0], q[1] + q[0]**2])
jacobian = lambda q: np.array([[1.0, 0.0], [2 * q[0], 1.0]])
bent_energy = lambda q: energy_a(to_cartesian(q))
bent_gradient = lambda q: numerical_gradient(bent_energy, q)
carried = descend(bent_gradient,
                  lambda q: np.linalg.inv(jacobian(q).T @ jacobian(q)),
                  1e-5 * v_unit, 20)
naive = descend(bent_gradient, lambda q: np.eye(2), 1e-5 * v_unit, 20)
y_carried = to_cartesian(point_at(carried, 0.5 * L))[1]
y_naive = to_cartesian(point_at(naive, 0.5 * L))[1]
assert abs(y_carried - unit) < 1e-5 and abs(y_naive - unit) > 0.03
print(f"A: bent coordinates, metric carried: y={y_carried:.4f} A; "
      f"unit metric: y={y_naive:.4f} A")
for name, r in (("saddle", saddle), ("minimum", minimum),
                ("non-stationary (0,1) A", np.array([0.0, 1.0]))):
    plain = index(numerical_hessian(energy_a, r))
    bent = index(numerical_hessian(bent_energy, [r[0], r[1] - r[0]**2]))
    assert (plain == bent) == (not name.startswith("non"))
    print(f"  index at {name}: Cartesian {plain}, bent {bent}")

# Surface B: the metric decides which minimum the saddle leads to
p = Q**2 / R
roots = np.roots([4 * D, 0.0, -(4 * D + 2 * p), p])
s_prod = max(roots.real)
d_prod = np.sqrt(Q * (2 * s_prod - 1) / R)
from_sd = lambda s, d: np.array([s + d, s - d]) / ROOT2
print(f"B: D={D} eV, Q={Q} eV/A^2, R={R} eV/A^4")
for name, s, d, expected in (("reactant", -1, 0, 0), ("saddle 1", 0, 0, 1),
                             ("saddle 2", 1, 0, 1),
                             ("product +", s_prod, d_prod, 0),
                             ("product -", s_prod, -d_prod, 0)):
    r = from_sd(s, d)
    assert np.linalg.norm(numerical_gradient(energy_b, r)) < 1e-6
    i = index(numerical_hessian(energy_b, r))
    assert i == expected
    print(f"  {name}: s={s:.4f} A, d={d:.4f} A, V={energy_b(r):.4f} eV, index {i}")

H_first = numerical_hessian(energy_b, [0.0, 0.0])
for m, target, duration in (((1., 1.), (1.0, 0.0), 12),
                            ((1., 4.), (s_prod, d_prod), 80),
                            ((4., 1.), (s_prod, -d_prod), 80),
                            ((1., 1.01), (s_prod, d_prod), 80)):
    inverse = np.diag(1 / np.array(m))
    _, v = unstable_mode(H_first, np.diag(m))
    ahead = descend(gradient_b, lambda r: inverse, 1e-5 * v, duration).y[:, -1]
    back = descend(gradient_b, lambda r: inverse, -1e-5 * v, duration).y[:, -1]
    assert np.allclose(ahead, from_sd(*target), atol=1e-4)
    assert np.allclose(back, from_sd(-1.0, 0.0), atol=1e-4)
    s_end, d_end = (ahead[0] + ahead[1]) / ROOT2, (ahead[0] - ahead[1]) / ROOT2
    print(f"B: masses {m[0]:g}, {m[1]:g} u: forward path ends at "
          f"s={s_end:.4f} A, d={d_end + 0.0:.4f} A")

print("all tests passed")
```

Running it gives:

```
A: D=0.5 eV, L=1.0 A, K=3.0 eV/A^2, C=1.0
A: Hessian at saddle xx,xy,yy = 1.000, -3.000, 3.000 eV/A^2
A: Hessian at minimum xx,xy,yy = 7.000, -3.000, 3.000 eV/A^2
A: gradient at (0.5, 0.3) A = -0.1500, -0.6000 eV/A
  masses (1.0, 1.0) u: steepest slope dy/dx = 4.0000
  masses (1.0, 10.0) u: steepest slope dy/dx = 0.4000
A: barrier found in mass-weighted coordinates = 0.5000 eV
A: masses 1, 1 u: path at x=0.5 A has y=0.3836 A, V=0.3016 eV
  slope at saddle 0.7208, at minimum 1.8685
  curvatures, saddle: -1.1623, 5.1623; minimum: 1.3944, 8.6056 eV/(A^2 u)
A: masses 1, 10 u: path at x=0.5 A has y=0.2778 A, V=0.3553 eV
  slope at saddle 0.4537, at minimum 2.2772
  curvatures, saddle: -0.3612, 1.6612; minimum: 0.1683, 7.1317 eV/(A^2 u)
A: masses 10, 1 u: path at x=0.5 A has y=0.4777 A, V=0.2820 eV
  slope at saddle 0.9426, at minimum 1.1360
  curvatures, saddle: -0.1828, 3.2828; minimum: 0.3592, 3.3408 eV/(A^2 u)
A: masses 1, 1000 u: path at x=0.5 A has y=0.2503 A, V=0.3748 eV
  slope at saddle 0.3353, at minimum 2.3328
A: masses 1000, 1 u: path at x=0.5 A has y=0.4998 A, V=0.2813 eV
  slope at saddle 0.9993, at minimum 1.0013
A: limits of y at x=0.5 A: light x 0.2500 A, light y 0.5000 A
A: string method, masses 1, 1 u: y=0.3832 A at x=0.5 A
A: string method, masses 1, 10 u: y=0.2777 A at x=0.5 A
A: unit metric times scalar: y=0.3836 A
A: inverse metric [[1.0, 1.0], [1.0, 2.0]]: y=0.5000 A
A: chosen curve at x=0.5 A: y=0.6125 A, slope 1.0750, scan 1.0750
A: bent coordinates, metric carried: y=0.3836 A; unit metric: y=0.4564 A
  index at saddle: Cartesian 1, bent 1
  index at minimum: Cartesian 0, bent 0
  index at non-stationary (0,1) A: Cartesian 1, bent 0
B: D=0.5 eV, Q=1.0 eV/A^2, R=2.0 eV/A^4
  reactant: s=-1.0000 A, d=0.0000 A, V=0.0000 eV, index 0
  saddle 1: s=0.0000 A, d=0.0000 A, V=0.5000 eV, index 1
  saddle 2: s=1.0000 A, d=0.0000 A, V=0.0000 eV, index 1
  product +: s=1.1309 A, d=0.7943 A, V=-0.1601 eV, index 0
  product -: s=1.1309 A, d=-0.7943 A, V=-0.1601 eV, index 0
B: masses 1, 1 u: forward path ends at s=1.0000 A, d=0.0000 A
B: masses 1, 4 u: forward path ends at s=1.1309 A, d=0.7943 A
B: masses 4, 1 u: forward path ends at s=1.1309 A, d=-0.7943 A
B: masses 1, 1.01 u: forward path ends at s=1.1309 A, d=0.7943 A
all tests passed
```
